\section*{Cation core-level shifts in rocksalt from the charge-potential model}

\section{Problem}

A core electron of an ion in a crystal is bound more or less strongly than the same electron in the free neutral atom. The charge-potential model writes the change of its binding energy as
\begin{equation}
\Delta E = kq + eV .
\label{eq:model}
\end{equation}
Here $+qe$ is the charge of the ion, with $e>0$ and $q$ a pure number that need not be an integer. The constant $k$ describes the loss of valence charge on the ion itself, and $V$ is the electrostatic potential that all other ions produce at its nucleus. A positive $\Delta E$ means stronger binding.

Two model crystals have the rocksalt structure, with the same cation element and ions of charge $\pm qe$. The nearest-neighbour distance is $d$:
\begin{itemize}
\item crystal A: $q=1.0$, $d=2.50$~\AA;
\item crystal B: $q=1.2$, $d=2.20$~\AA.
\end{itemize}
The valence electrons of the cation occupy a Slater shell, whose radial function is proportional to $r^{n-1}e^{-\zeta r}$, with $n=3$ and $\zeta=3.00$~\AA$^{-1}$. The shell keeps its shape when charge is removed. Use
\begin{equation}
C=\frac{e^2}{4\pi\varepsilon_0}=14.40~\text{eV\,\AA}.
\end{equation}

(a) Find the cation core shift in each crystal. In which crystal is the core electron more strongly bound?

(b) How do the signs and sizes of the two terms in \eqref{eq:model} compare, and for which $d$ is the shift positive?

\section{A tempting solution}

For the given shell $\langle 1/r\rangle=\zeta/n=1.00$~\AA$^{-1}$, so each missing valence electron deepens the core level by $k=C\zeta/n=14.40$~eV. The crystal is neutral, with as many anions as cations, and they surround the chosen cation symmetrically. Their contributions to the potential therefore cancel, and $V=0$. This leaves
\begin{align}
\Delta E_A &= 14.40\times1.0 = 14.40~\text{eV},\\
\Delta E_B &= 14.40\times1.2 = 17.28~\text{eV}.
\end{align}
The core electron is more strongly bound in B, by 2.88~eV, as expected for the more highly charged cation.

\section{Where it fails}

The value of $k$ is correct; the step to $V=0$ is not. Two arguments were used for it, and neither holds.

Neutrality is a property of the whole crystal, including the chosen cation. If the total charge is zero and this cation carries $+qe$, all the other ions together carry $-qe$. The valence charge missing from the cation has not gone to infinity. It sits on other ions, where it still repels the core electron.

Symmetry makes the electric field vanish at the nucleus, because a field is a vector and cubic symmetry leaves it no direction to point in. The potential is a scalar, and symmetry does not force it to zero. The six nearest ions are all anions, and their potentials add.

The potential $V$ therefore has to be calculated.

\section{Solution}

\subsection{The on-site term}

Let $P^2(s)\,ds$ be the probability of finding a valence electron between radii $s$ and $s+ds$. By Gauss's law, a charged spherical shell of radius $s$ acts on a point at radius $r$ as if its charge were at the centre when $s<r$, and gives the constant potential of its own surface when $s>r$. The repulsion energy of a core electron at $r$ with one valence electron is thus
\begin{equation}
u(r)=C\left[\frac1r\int_0^r P^2(s)\,ds+\int_r^\infty\frac{P^2(s)}{s}\,ds\right].
\end{equation}
To compare this with $C\langle1/r\rangle=C\int_0^\infty P^2(s)\,ds/s$, subtract:
\begin{equation}
C\left\langle\frac1r\right\rangle-u(r)
= C\int_0^r P^2(s)\left(\frac1s-\frac1r\right)ds .
\end{equation}
The difference comes from valence charge inside radius $r$ alone. It is small when the core lies well inside the valence shell, and then $u\approx C\langle1/r\rangle$ throughout the core.

Removing $q$ valence electrons lowers the energy of the core electron by $qC\langle1/r\rangle$. The binding energy is minus the electron's energy, so it rises by the same amount:
\begin{equation}
k=C\left\langle\frac1r\right\rangle\equiv\frac{C}{r_v}.
\end{equation}
This defines the effective shell radius $r_v$. Exchange between core and valence electrons is left out, and the other core electrons are taken as unchanged. A real valence orbital has inner lobes that the Slater shell lacks: for the Hartree--Fock $3s$ orbital of Mg, penetration into the $1s$ core and exchange together lower $k$ by about 0.3~eV from $C\langle1/r\rangle\approx10.9$~eV.

For the Slater shell, $P^2(s)\propto s^2\,(s^{n-1}e^{-\zeta s})^2=s^{2n}e^{-2\zeta s}$. With $\int_0^\infty s^m e^{-as}ds=m!/a^{m+1}$,
\begin{equation}
\left\langle\frac1r\right\rangle
=\frac{(2n-1)!}{(2\zeta)^{2n}}\,\frac{(2\zeta)^{2n+1}}{(2n)!}
=\frac{2\zeta}{2n}=\frac{\zeta}{n}.
\end{equation}
Hence $r_v=n/\zeta=1.00$~\AA\ and $k=14.40$~eV per unit of $q$.

\subsection{The potential of the other ions}

Put the chosen cation at the origin. The other ions sit at $d\,(i,j,l)$ with integer $i,j,l$ and carry charge $(-1)^{i+j+l}qe$. Assume that they are spherical and that their charge does not reach the core of the chosen cation. They then act on it as point charges, and
\begin{equation}
V=\frac{qe}{4\pi\varepsilon_0 d}\sum_{(i,j,l)\neq(0,0,0)}\frac{(-1)^{i+j+l}}{\sqrt{i^2+j^2+l^2}}
\equiv-\frac{Mqe}{4\pi\varepsilon_0 d}.
\label{eq:V}
\end{equation}
The minus sign is chosen so that the Madelung constant $M$ comes out positive. There is no factor $\tfrac12$: that factor belongs to the total lattice energy, where each pair would otherwise be counted twice. Here one electron feels the full potential of every other ion.

Although $V$ was defined at the nucleus, it also applies to any spherical core density. (Individual $d$ orbitals are not spherical and are slightly split by the cubic field.) The average of $1/|\mathbf R-\mathbf r|$ over a sphere $|\mathbf r|=r<R$ is the potential of a uniform shell seen from outside, which is $1/R$, the value at the centre. Summed over the ions, this shows that a spherical core density inside the nearest-neighbour distance has the average potential $V$. To first order its energy changes by $-eV$ and its binding energy by $+eV$, as in \eqref{eq:model}.

\subsection{Giving the sum a value}

Adding the ions in order of distance gives
\begin{equation}
M\overset{?}{=}6-\frac{12}{\sqrt2}+\frac{8}{\sqrt3}-\cdots,
\end{equation}
with partial sums $6.00$, $-2.49$, $2.13$. They do not settle. Between squared radii 300 and 360 (in units of $d^2$) they still range from $-12.8$ to $17.9$.

The reason lies in the size of the terms. All ions at squared distance $m$ have the same sign, since $i^2+j^2+l^2$ is even or odd together with $i+j+l$. Up to a large radius $R$, in units of $d$, the absolute values of the terms add up to about $\int_0^R4\pi s^2\,ds/s=2\pi R^2$. They are spread over at most $R^2$ values of $m$, so their mean size is at least about $2\pi$. The terms do not tend to zero, and the series cannot converge. Physically, the spheres are not neutral: including the central cation, the first three hold net charges $1-6=-5$, $-5+12=7$ and $7-8=-1$ in units of $qe$.

The remedy is to build the crystal from neutral pieces. Divide it into small cubes of edge $d$ with ions at the corners. Eight cubes meet at each ion, so each cube receives one eighth of it. Measured from the centre of a cube, the corners lie at $x,y,z=\pm d/2$, and the corner charges are $\pm\frac{qe}{8}\,\mathrm{sgn}(x)\,\mathrm{sgn}(y)\,\mathrm{sgn}(z)$, with one overall sign per cube. A moment of this charge factorizes:
\begin{equation}
\sum_{\text{corners}}\mathrm{sgn}(xyz)\,x^ay^bz^c
=\Big(\sum_{x}\mathrm{sgn}(x)x^a\Big)\Big(\sum_{y}\mathrm{sgn}(y)y^b\Big)\Big(\sum_{z}\mathrm{sgn}(z)z^c\Big).
\end{equation}
A factor vanishes if its exponent is even. The total charge, the dipole and the quadrupole all contain an even exponent (zero counts as even), so they vanish. The first surviving moment is the octupole $xyz$, whose potential falls as $1/R^4$. The number of cubes between $R$ and $R+dR$ grows as $R^2dR$, so the distant cubes contribute at most a multiple of $\int R^2\,dR/R^4$, which converges. The sum over cubes converges absolutely and does not depend on their order.

In a large cube made of these pieces, interior ions count fully, and ions on faces, edges and corners count $\frac12$, $\frac14$ and $\frac18$. The smallest such cube, of half-width $d$, gives
\begin{equation}
M_1=\frac{6}{2}-\frac{12}{4\sqrt2}+\frac{8}{8\sqrt3}=1.456 .
\end{equation}
Half-widths $2d$, $3d$ and $4d$ give $1.7518$, $1.7470$ and $1.7477$, and half-width $20d$ gives $M=1.7476$. An Ewald sum agrees with this value.

This construction also fixes the zero of energy: it is the potential far away from a crystal made of such neutral pieces. A dipole layer on a real surface would move all levels in the crystal together relative to that zero.

\subsection{The shifts}

Multiplying \eqref{eq:V} by $e$ gives $eV=-MCq/d$, so that
\begin{equation}
\Delta E=q\left(k-\frac{MC}{d}\right)=qC\left(\frac1{r_v}-\frac Md\right).
\label{eq:result}
\end{equation}
For crystal A,
\begin{align}
kq&=14.40\times1.0=14.40~\text{eV},\\
eV&=-\frac{1.7476\times14.40\times1.0}{2.50}=-10.07~\text{eV},\\
\Delta E_A&=14.40-10.07=4.33~\text{eV}.
\end{align}
For crystal B,
\begin{align}
kq&=14.40\times1.2=17.28~\text{eV},\\
eV&=-\frac{1.7476\times14.40\times1.2}{2.20}=-13.73~\text{eV},\\
\Delta E_B&=17.28-13.73=3.55~\text{eV}.
\end{align}

This answers (a): the core electron is more strongly bound in A, although the cation has the larger charge in B. From A to B the on-site term rises by 2.88~eV, but the Madelung term becomes more negative by 3.66~eV, because both the larger $q$ and the smaller $d$ strengthen it. The net change is $-0.78$~eV. The tempting solution had the wrong sign for this difference and shifts several times too large.

As a numerical check, the numerical check solves the radial Schr\"odinger equation for a $1s$ core electron, in a test atom with nuclear charge 12 and the given valence shell, the other core electrons being omitted. It does so first with two valence electrons and no lattice, and then with $q$ of them removed and the spherically averaged potential of the lattice added. The differences of the eigenvalues agree with \eqref{eq:result} to within 0.002~eV. This tests the electrostatics, not the assumption of a frozen shell.

\section{How far the terms cancel}

For (b), both terms in \eqref{eq:result} are proportional to $q$, and for a cation they have opposite signs. The ratio of their sizes,
\begin{equation}
\frac{|eV|}{kq}=\frac{MC/d}{C/r_v}=\frac{Mr_v}{d},
\end{equation}
does not contain $q$. It is 70\,\% in A and 79\,\% in B. The shift is positive, and the cancellation partial, when
\begin{equation}
d>Mr_v=1.75~\text{\AA}.
\end{equation}

The condition has a simple meaning. A charge $-qe$ spread over a sphere of radius $d/M$ would produce at its centre the same potential as all the other ions. As far as the core electron can tell, forming the crystal moves the valence charge $-qe$ from radius $r_v$ to radius $d/M$. If that is a move outwards, the repulsion weakens and the core electron is bound more strongly. In A and B the cancellation is partial because the charge has moved outwards, but not far.

Two limits follow. For $d\to\infty$ at fixed $q$ the Madelung term vanishes and $\Delta E\to kq$, so the tempting solution describes a free ion. For $d<Mr_v$ the model gives a negative shift: with $q=1.0$ and $d=1.60$~\AA\ the terms are $14.40$ and $-15.73$~eV, with sum $-1.33$~eV. At so short a distance the point-charge assumption fails: six free F$^-$ ions (Hartree--Fock densities) at 1.60~\AA\ give an $eV$ about 2~eV less negative than six point charges. A negative shift does not, however, need a short distance. The shell of this problem is compact; the Hartree--Fock $3s$ orbitals of Mg and Na have $r_v\approx1.3$ and $1.75$~\AA, so $Mr_v\approx2.3$ and $3.1$~\AA, larger than $d=2.11$~\AA\ in MgO and $2.82$~\AA\ in NaCl. For these crystals the model gives negative shifts, about $-1.1$ and $-0.7$~eV per unit of $q$.

\section{What the answer depends on}

A small difference of large terms is sensitive to its inputs. At fixed $q$ and $d$, a change $\delta k$ changes the shift by $q\,\delta k$, so
\begin{equation}
\frac{\delta(\Delta E)}{\Delta E}=\frac{k}{k-MC/d}\,\frac{\delta k}{k}.
\end{equation}
For crystal A the prefactor is $14.40/4.33=3.3$. If $r_v$ is 10\,\% larger, $k$ falls by 9\,\% to 13.09~eV, and the shift falls by 30\,\% to 3.0~eV.

The difference between the two crystals, $2.88-3.66=-0.78$~eV, is also a small difference of large terms: its relative change is $2.88/0.78=3.7$ times that of $k$ in size. Its sign survives any increase of $r_v$, since a larger $r_v$ lowers $k$ and makes the difference more negative. It also survives a 10\,\% decrease of $r_v$, but it reverses when $r_v$ falls by more than about 21\,\%. With $k$ left free,
\begin{equation}
\Delta E_B-\Delta E_A=(1.2-1.0)\,k-3.66~\text{eV},
\end{equation}
which is negative as long as $k<3.66/0.2=18.3$~eV. This limit lies 27\,\% above the given $k$. For a valence shell compact enough that $k>18.3$~eV, that is $r_v<14.40/18.3=0.79$~\AA, crystal B would have the larger shift. A core shift by itself therefore does not rank cations by charge; the distance $d$ and the shell radius must be known as well. The size of the anion matters too. With Hartree--Fock densities of free ions in place of six unit point charges, $eV$ becomes less negative by about 0.1~eV at 2.50~\AA\ and 0.3~eV at 2.20~\AA\ for F$^-$, and by about 0.6 and 1.4~eV for Cl$^-$. For the larger anion the difference of these corrections is as large as the 0.78~eV found above and opposite in sign, so the ranking of A and B holds only for anions compact enough to act as point charges.

Equation~\eqref{eq:result} describes the crystal before the core electron is removed. A measured shift also contains the response of the other electrons to the core hole, which may differ between atom and crystal, and it depends on the level from which binding energies are counted. A valence shell that contracts as it loses charge would make $k$ depend on $q$, and the on-site term would no longer be linear.

\section*{Table of computed values}
\begin{verbatim}
C = e^2/(4 pi eps0): 14.3996 eV angstrom
Sphere sum through squared radius 1: 6.0000
Sphere sum through squared radius 2: -2.4853
Sphere sum through squared radius 3: 2.1335
Late sphere sums, squared radius 300-360: min -12.82, max 17.92
Cube sum, half-width 1 d: M = 1.456030
Cube sum, half-width 2 d: M = 1.751769
Cube sum, half-width 3 d: M = 1.747042
Cube sum, half-width 4 d: M = 1.747721
Cube sum, half-width 20 d: M = 1.747565
Ewald sum: M = 1.747565
Small-cube octupole sum(q x y z): 0.125000 e d^3
Small-cube potential ratio, R = 40 d to 80 d: 16.000
Spread of sphere averages, radius 0 to 0.4 d: 4.4e-14 e/(4 pi eps0 d)
Shell: n = 3, zeta = 3.00 1/angstrom, r_v = 1.00 angstrom
k from zeta/n: 14.3996 eV per e
k from quadrature: 14.3996 eV per e
Test core: nuclear charge 12, neutral valence count 2
Free ion q = 1, eigenvalue shift: 14.3995 eV
Crystal A: q = 1.0 e, d = 2.50 angstrom
  on-site term: 14.400 eV
  Madelung term: -10.066 eV
  total shift: 4.334 eV
  shift from core eigenvalues: 4.334 eV
  Madelung/on-site size: 69.9 %
Crystal B: q = 1.2 e, d = 2.20 angstrom
  on-site term: 17.280 eV
  Madelung term: -13.726 eV
  total shift: 3.554 eV
  shift from core eigenvalues: 3.553 eV
  Madelung/on-site size: 79.4 %
Crystal short: q = 1.0 e, d = 1.60 angstrom
  on-site term: 14.400 eV
  Madelung term: -15.728 eV
  total shift: -1.328 eV
  shift from core eigenvalues: -1.328 eV
  Madelung/on-site size: 109.2 %
B minus A, on-site: 2.880 eV
B minus A, Madelung: -3.660 eV
B minus A, total: -0.780 eV
Distance of zero shift, M r_v: 1.748 angstrom
Crystal A, r_v raised 10 %: k = 13.091 eV per e
Crystal A, r_v raised 10 %: total shift = 3.025 eV
Relative change of shift: -30.2 %
\end{verbatim}
